**Optimized anisotropic Gaussian for hydrogen in a magnetic field**

The program treats $\psi\propto\exp(-\rho^2/4a^2-z^2/4b^2)$, where $a$ and $b$ are the transverse and longitudinal rms widths, $\varepsilon=a/b$, and $B$ is the field in atomic units. With $L=\operatorname{artanh}(\sqrt{1-\varepsilon^2})/\sqrt{1-\varepsilon^2}$, the optimum obeys $b=\sqrt{\pi/2}\,(1-\varepsilon^2)/[4(L-1)]$ and $B^2a^4=1-\varepsilon^2(1-\varepsilon^2L)/[2(L-1)]$. It asserts that the energy parts agree with direct quadrature and that the closed optimum agrees with blind minimization at five fields from $B=0.1$ to $B=1000$. On grids of $\varepsilon$ it asserts that the field falls as $\varepsilon$ rises, that both widths shrink with increasing field, and that no oblate solution appears. The reference energies come from a Laguerre basis in parabolic coordinates and are asserted to be stable within 1 meV against changes of basis size and scale. The Gaussian binding energies are 20.733 eV at $B=1$ and 97.966 eV at $B=100$, against accurate values of 22.617 eV and 103.126 eV. Freeing the longitudinal factor at fixed $a$ removes 19% of the deficit at $B=1$ and 85% at $B=100$.

## Numerical check

```python
"""
Hydrogen atom (fixed nucleus, no spin, no relativity) in a magnetic field B.
Atomic units: H = p^2/2 + B L_z/2 + B^2 rho^2/8 - 1/r, states with m = 0.
Trial function: exp(-rho^2/(4 a^2) - z^2/(4 b^2)); a, b = rms widths in x and z.
Result under test, with eps = a/b and L = artanh(sqrt(1-eps^2))/sqrt(1-eps^2):
  E = 1/(4a^2) + 1/(8b^2) + B^2 a^2/4 - sqrt(2/pi) L/b,
  optimum: b = sqrt(pi/2) (1-eps^2) / (4 (L-1)),
           B^2 a^4 = 1 - eps^2 (1 - eps^2 L) / (2 (L-1)).
Binding energy W = B/2 - E. Accurate values come from a large Laguerre basis
in the parabolic coordinates u = r+z, v = r-z, even under exchange of u and v.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import erfcx

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
TESLA = physical_constants["atomic unit of mag. flux density"][0]


def shape_factor(eps):
    s2 = 1 - eps**2
    if abs(s2) < 1e-7:
        return 1 + s2 / 3
    s = np.sqrt(abs(s2))
    return np.arctanh(s) / s if s2 > 0 else np.arctan(s) / s


def energy_parts(a, b, B):
    """Kinetic, diamagnetic and (positive) Coulomb expectation values."""
    return (1 / (4 * a**2) + 1 / (8 * b**2), B**2 * a**2 / 4,
            np.sqrt(2 / np.pi) * shape_factor(a / b) / b)


def total_energy(a, b, B):
    kin, dia, coul = energy_parts(a, b, B)
    return kin + dia - coul


def stationary_point(eps):
    """Widths a, b and the value of B^2 a^4 belonging to the ratio eps."""
    L = shape_factor(eps)
    b = np.sqrt(np.pi / 2) * (1 - eps**2) / (4 * (L - 1))
    return eps * b, b, 1 - eps**2 * (1 - eps**2 * L) / (2 * (L - 1))


def field_of_ratio(eps):
    a, b, b2a4 = stationary_point(eps)
    return np.sqrt(b2a4) / a**2


def optimum(B):
    eps = brentq(lambda e: np.log(field_of_ratio(e) / B), 0.01, 1 - 1e-5,
                 xtol=1e-14)
    a, b, _ = stationary_point(eps)
    return eps, a, b


def parts_by_quadrature(a, b, B):
    """The same three parts from their definition, gradient by differences."""
    x, wx = np.polynomial.legendre.leggauss(200)
    rmax = 11 * max(a, b)
    r, wr = (x + 1) * rmax / 2, wx * rmax / 2
    c, wc = (x + 1) / 2, wx / 2
    R, C = np.meshgrid(r, c, indexing="ij")
    rho, z = R * np.sqrt(1 - C**2), R * C
    weight = np.outer(wr, wc) * R**2

    def psi(p, q):
        return np.exp(-p**2 / (4 * a**2) - q**2 / (4 * b**2))
    h = 1e-4
    d_rho = (psi(rho + h, z) - psi(rho - h, z)) / (2 * h)
    d_z = (psi(rho, z + h) - psi(rho, z - h)) / (2 * h)
    dens = psi(rho, z)**2
    norm = np.sum(weight * dens)
    return (np.sum(weight * (d_rho**2 + d_z**2)) / 2 / norm,
            np.sum(weight * dens * B**2 * rho**2 / 8) / norm,
            np.sum(weight * dens / R) / norm)


def accurate_state(B, n, omega):
    """Lowest even m=0 energy and rms widths in x and z.

    n Laguerre functions per coordinate with scale omega; the basis holds the
    n(n+1)/2 normalized products symmetric under exchange of u and v.
    """
    k = np.arange(n + 3)
    big = np.diag(2.0 * k + 1) - np.diag(k[1:], 1) - np.diag(k[1:], -1)
    x1 = big[:n, :n]
    x2 = (big @ big)[:n, :n]
    x3 = (big @ big @ big)[:n, :n]
    one = np.eye(n)
    grad = np.diag(np.arange(n) + 0.5) - x1 / 4
    i, j = np.triu_indices(n)
    f = np.where(i == j, 0.5, np.sqrt(0.5))
    ii, jj, ij, ji = np.ix_(i, i), np.ix_(j, j), np.ix_(i, j), np.ix_(j, i)

    def pair(p, q):
        """Matrix of p(u) q(v) + q(u) p(v) in the symmetric basis."""
        m = p[ii] * q[jj] + q[ii] * p[jj] + p[ij] * q[ji] + q[ij] * p[ji]
        return 2 * f[:, None] * f[None, :] * m

    overlap = pair(x1, one) / omega
    mixed = pair(x2, x1) / omega**3
    ham = (2 * omega * pair(grad, one) - 2 * np.eye(len(i))
           + B**2 / 8 * mixed)
    val, vec = eigh(ham, overlap, subset_by_index=[0, 0])
    c = vec[:, 0]
    norm = c @ overlap @ c
    rho2 = c @ mixed @ c / norm
    z2 = (c @ pair(x3, one) @ c / omega**3 - c @ mixed @ c) / (4 * norm)
    return val[0], np.sqrt(rho2 / 2), np.sqrt(z2)


def longitudinal_potential(z, a):
    return -np.sqrt(np.pi / 2) / a * erfcx(np.abs(z) / (np.sqrt(2) * a))


def free_longitudinal_energy(a, b, B, points_per_width=200):
    """Transverse Gaussian of width a times the best even function of z."""
    h = a / points_per_width
    n = int(25 * b / h)
    z = (np.arange(n) + 0.5) * h
    diag = 1 / h**2 + longitudinal_potential(z, a)
    diag[0] -= 1 / (2 * h**2)          # even parity at z = 0
    off = np.full(n - 1, -1 / (2 * h**2))
    e = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                         select_range=(0, 0))[0]
    return 1 / (4 * a**2) + B**2 * a**2 / 4 + e


# Energy functional against its definition: prolate, nearly round, oblate
for a, b, B in [(0.4, 0.9, 3.0), (0.9, 0.91, 0.5), (0.8, 0.5, 1.0)]:
    assert np.allclose(parts_by_quadrature(a, b, B), energy_parts(a, b, B),
                       rtol=2e-6, atol=0)

# Closed optimum against blind minimization of the energy
for B in (0.1, 1.0, 10.0, 100.0, 1000.0):
    eps, a, b = optimum(B)
    start = [np.log(1 / np.sqrt(1 + B)), np.log(1 / (1 + np.log(1 + B)))]
    blind = minimize(lambda p: total_energy(np.exp(p[0]), np.exp(p[1]), B),
                     start, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 600})
    assert np.allclose(np.exp(blind.x), [a, b], rtol=1e-5)
    kin, dia, coul = energy_parts(a, b, B)
    assert abs(blind.fun - (3 * dia - kin)) < 1e-8 * (1 + B)
    square_form = coul - 1 / (8 * b**2) - (1 - B * a**2)**2 / (4 * a**2)
    assert abs(B / 2 - blind.fun - square_form) < 1e-8 * (1 + B)

# One prolate optimum per field, none oblate; both widths shrink with B
ratios = np.linspace(0.02, 0.999, 400)
fields = np.array([field_of_ratio(e) for e in ratios])
widths = np.array([stationary_point(e)[:2] for e in ratios])
assert np.all(np.diff(fields) < 0) and np.all(np.diff(widths, axis=0) > 0)
assert all(stationary_point(e)[2] < 0 for e in np.linspace(1.01, 20, 300))

# Zero field
zero = minimize_scalar(lambda w: total_energy(w, w, 0.0), bounds=(0.3, 3),
                       method="bounded", options={"xatol": 1e-10})
assert abs(zero.fun + 4 / (3 * np.pi)) < 1e-10
assert abs(zero.x - 0.75 * np.sqrt(np.pi / 2)) < 1e-6

# Strong-field law, by maximizing the binding over q = 1/b with a^2 = 1/B
log_field = 1.0e4


def strong_binding(q):
    return (np.sqrt(2 / np.pi) * q * (np.log(2 / q) + log_field / 2)
            - q**2 / 8)


strong = minimize_scalar(lambda q: -strong_binding(q),
                         bounds=(1.0, 10 * log_field), method="bounded")
strong_ratio = np.pi * strong_binding(strong.x) / log_field**2
assert abs(strong_ratio - 1) < 0.01

# Reference method: free atom and weak-field diamagnetic shift
e0, x0, z0 = accurate_state(0.0, 8, 1.3)
assert abs(e0 + 0.5) < 1e-5
assert abs(x0 - 1) < 1e-2 and abs(z0 - 1) < 1e-2
weak = 0.02
assert abs(accurate_state(weak, 10, 1.0)[0] + 0.5 - weak**2 / 4) < 1e-7

print(f"Hartree energy: {HARTREE:.6f} eV")
print(f"Bohr radius: {BOHR:.6f} angstrom")
print(f"Field unit (B = 1): {TESLA:.4e} T")
print(f"B=0 Gaussian width a=b: {zero.x * BOHR:.4f} angstrom")
print(f"B=0 Gaussian binding: {-zero.fun * HARTREE:.3f} eV")
print(f"B=0 accurate binding: {-e0 * HARTREE:.3f} eV")
print(f"B=0 Gaussian/accurate binding: {zero.fun / e0:.4f}")

# The stronger field needs more functions per coordinate
for B, n_small, n_large in ((1.0, 26, 34), (100.0, 44, 56)):
    eps, a, b = optimum(B)
    kin, dia, coul = energy_parts(a, b, B)
    w_gauss = B / 2 - (kin + dia - coul)

    scales = np.geomspace(1, 40, 12)
    n_scan = min(30, n_small)
    omega = min(scales, key=lambda s: accurate_state(B, n_scan, s)[0])
    small = accurate_state(B, n_small, omega)
    large = accurate_state(B, n_large, omega)
    other = accurate_state(B, n_large, 1.2 * omega)
    spread = max(abs(large[0] - small[0]), abs(large[0] - other[0])) * HARTREE
    # converged to better than 1 meV
    assert spread < 1e-3, (omega, small, large, other)
    assert np.allclose(large[1:], small[1:], rtol=1e-3)
    assert np.allclose(large[1:], other[1:], rtol=1e-3)
    w_acc = B / 2 - large[0]

    # The one-dimensional potential must reproduce the Coulomb average
    average = 2 * quad(lambda z: longitudinal_potential(z, a)
                       * np.exp(-z**2 / (2 * b**2))
                       / np.sqrt(2 * np.pi * b**2), 0, 12 * b)[0]
    assert abs(average + coul) < 1e-7
    e_free = free_longitudinal_energy(a, b, B)
    e_coarse = free_longitudinal_energy(a, b, B, 100)
    assert abs(e_free - e_coarse) * HARTREE < 2e-3
    w_free = B / 2 - e_free
    assert w_gauss < w_free < w_acc

    print(f"--- B = {B:g} atomic units ---")
    print(f"width ratio eps = a/b: {eps:.5f}")
    print(f"shape factor L: {shape_factor(eps):.5f}")
    print(f"B a^2: {B * a**2:.5f}")
    print(f"Gaussian transverse width a: {a * BOHR:.5f} angstrom")
    print(f"Gaussian longitudinal width b: {b * BOHR:.5f} angstrom")
    print(f"accurate rms width in x: {large[1] * BOHR:.4f} angstrom")
    print(f"accurate rms width in z: {large[2] * BOHR:.4f} angstrom")
    print(f"kinetic energy: {kin * HARTREE:.3f} eV")
    print(f"diamagnetic energy: {dia * HARTREE:.3f} eV")
    print(f"Coulomb energy: {-coul * HARTREE:.3f} eV")
    print(f"total Gaussian energy: {(kin + dia - coul) * HARTREE:.3f} eV")
    print(f"Landau threshold: {B / 2 * HARTREE:.3f} eV")
    print(f"Gaussian binding: {w_gauss * HARTREE:.3f} eV"
          f" = {w_gauss:.5f} hartree")
    print(f"binding, free z factor: {w_free * HARTREE:.2f} eV")
    print(f"accurate binding: {w_acc * HARTREE:.3f} eV"
          f" = {w_acc:.5f} hartree")
    print(f"spread of accurate value: {spread:.1e} eV")
    print(f"Gaussian deficit: {(w_acc - w_gauss) * HARTREE:.3f} eV")
    print(f"Gaussian/accurate binding: {w_gauss / w_acc:.4f}")
    print("share of deficit cured by free z factor: "
          f"{(w_free - w_gauss) / (w_acc - w_gauss):.3f}")

print("--- Gaussian optimum at other fields ---")
for B in (0.1, 10.0, 1000.0):
    eps, a, b = optimum(B)
    print(f"B={B:g}: a={a * BOHR:.4f} angstrom, b={b * BOHR:.4f} angstrom,"
          f" W={(B / 2 - total_energy(a, b, B)) * HARTREE:.3f} eV")
_, a, b = optimum(100.0)
print("pi W/ln(B)^2 at B=100: "
      f"{np.pi * (50 - total_energy(a, b, 100.0)) / np.log(100)**2:.3f}")
print(f"pi W/ln(B)^2 at ln B = {log_field:g}: {strong_ratio:.4f}")
print("all assertions hold")
```

It prints:

```
Hartree energy: 27.211386 eV
Bohr radius: 0.529177 angstrom
Field unit (B = 1): 2.3505e+05 T
B=0 Gaussian width a=b: 0.4974 angstrom
B=0 Gaussian binding: 11.549 eV
B=0 accurate binding: 13.606 eV
B=0 Gaussian/accurate binding: 0.8488
--- B = 1 atomic units ---
width ratio eps = a/b: 0.88892
shape factor L: 1.08033
B a^2: 0.52931
Gaussian transverse width a: 0.38500 angstrom
Gaussian longitudinal width b: 0.43311 angstrom
accurate rms width in x: 0.3874 angstrom
accurate rms width in z: 0.4566 angstrom
kinetic energy: 17.930 eV
diamagnetic energy: 3.601 eV
Coulomb energy: -28.658 eV
total Gaussian energy: -7.128 eV
Landau threshold: 13.606 eV
Gaussian binding: 20.733 eV = 0.76193 hartree
binding, free z factor: 21.09 eV
accurate binding: 22.617 eV = 0.83117 hartree
spread of accurate value: 2.7e-11 eV
Gaussian deficit: 1.884 eV
Gaussian/accurate binding: 0.9167
share of deficit cured by free z factor: 0.190
--- B = 100 atomic units ---
width ratio eps = a/b: 0.31915
shape factor L: 1.90856
B a^2: 0.97716
Gaussian transverse width a: 0.05231 angstrom
Gaussian longitudinal width b: 0.16391 angstrom
accurate rms width in x: 0.0523 angstrom
accurate rms width in z: 0.1819 angstrom
kinetic energy: 731.640 eV
diamagnetic energy: 664.748 eV
Coulomb energy: -133.784 eV
total Gaussian energy: 1262.603 eV
Landau threshold: 1360.569 eV
Gaussian binding: 97.966 eV = 3.60019 hartree
binding, free z factor: 102.38 eV
accurate binding: 103.126 eV = 3.78980 hartree
spread of accurate value: 6.4e-07 eV
Gaussian deficit: 5.160 eV
Gaussian/accurate binding: 0.9500
share of deficit cured by free z factor: 0.855
--- Gaussian optimum at other fields ---
B=0.1: a=0.4944 angstrom, b=0.4958 angstrom, W=12.850 eV
B=10: a=0.1573 angstrom, b=0.2731 angstrom, W=45.324 eV
B=1000: a=0.0167 angstrom, b=0.1042 angstrom, W=193.388 eV
pi W/ln(B)^2 at B=100: 0.533
pi W/ln(B)^2 at ln B = 10000: 0.9964
all assertions hold
```
